# Uniform growth under a sloping ceiling: comments on the linear taper

**The passage.** Trimethylindium in H₂ flows between a flat InP susceptor and a ceiling that descends in the flow direction. The gap is $h(x)$, the flow per width is $Q=Uh$, and growth is limited by transport. Growth is uniform along $x$ if

$$h(x)=h_0-\frac{\mathrm{Sh}\,D}{Q}\,x ,\qquad \tan\theta=\frac{\mathrm{Sh}\,D}{U_0h_0},\qquad \mathrm{Sh}=2.43.$$

The comments below supply the steps behind these two equations, then turn them round: layer thicknesses from one growth run are used to find the diffusivity and the right ceiling.

## Comment 1: "transport-limited"

The premises are these. The gas is isothermal, and the indium carrier is a dilute species with one diffusivity $D$. It reacts at the susceptor alone, where its concentration $c$ is zero. The ceiling takes up nothing. Phosphorus is in excess, so the thickness grown in a fixed time is proportional to the indium flux. The side walls are left out, and the velocity profile is parabolic at each $x$.

Let $y$ run from the susceptor to the ceiling and set $\eta=y/h(x)$. The mean velocity is $U=Q/h$, and $U_0$ is its value at $x=0$. The velocity along $x$ is $u=(Q/h)f(\eta)$ with $f=6\eta(1-\eta)$, whose integral over the gap is 1. The mixing-cup concentration is $C=\int_0^1 f c\,d\eta$, so $QC$ is the indium carried per width and time. The Sherwood number is based on the gap, not on the hydraulic diameter $2h$:

$$j=\mathrm{Sh}\,\frac{D\,C}{h},$$

where $j$ is the flux into the susceptor.

## Comment 2: "Sh", taken as constant although the gap changes

A sloping ceiling also creates a velocity $v$ towards the susceptor. Both components follow from the stream function $\psi=QF(\eta)$ with $F=3\eta^2-2\eta^3$, through $u=\partial\psi/\partial y$ and $v=-\partial\psi/\partial x$. Lines of constant $\eta$ are therefore streamlines, and

$$u\,\frac{\partial c}{\partial x}+v\,\frac{\partial c}{\partial y}=\frac{Q}{h}\,f(\eta)\left(\frac{\partial c}{\partial x}\right)_{\eta}.$$

Setting this equal to the cross-stream diffusion $(D/h^2)\,\partial^2c/\partial\eta^2$ and introducing

$$d\xi=\frac{D\,dx}{Q\,h(x)}$$

gives

$$f(\eta)\,\frac{\partial c}{\partial\xi}=\frac{\partial^2c}{\partial\eta^2},\qquad c=0\ \text{at}\ \eta=0,\qquad \frac{\partial c}{\partial\eta}=0\ \text{at}\ \eta=1 .$$

The gap has dropped out. Under the stated premises a tapered channel is a flat one with a stretched coordinate.

The solutions are sums of modes $\phi_n(\eta)e^{-\lambda_n\xi}$ with

$$\phi_n''+\lambda_n f\phi_n=0,\qquad \phi_n(0)=0,\qquad \phi_n'(1)=0 .$$

Integrating the equation across the gap gives $\phi_n'(0)=\lambda_n\int_0^1 f\phi_n\,d\eta$. When the first mode alone remains, the definition in Comment 1 yields

$$\mathrm{Sh}=\frac{\phi_1'(0)}{\int_0^1 f\phi_1\,d\eta}=\lambda_1 .$$

The Sherwood number is thus the lowest eigenvalue, whatever the slope.

Axial diffusion and the tilt of the ceiling's normal have been left out. For a ceiling of slope $s$ they bring two derivatives along $x$, and hence the factors $\beta^2$, $\beta s$ and $s^2$ relative to the cross-stream term, where $\beta=\mathrm{Sh}\,D/Q$. The premise is that these factors are small.

## Comment 3: where the value of Sh comes from

Expand $\phi$ in the functions $\sin(a_i\eta)$ with $a_i=(i+\tfrac12)\pi$ and $i=0,1,2,\dots$ Each satisfies both boundary conditions. Multiplying the mode equation by $\sin(a_j\eta)$ and integrating gives the matrix problem $Kb=\lambda Mb$ with $K_{ij}=\tfrac12a_i^2\delta_{ij}$ and

$$M_{ij}=\begin{cases}\tfrac12 & i=j\\[2pt] -\dfrac{6}{\pi^2(i-j)^2} & i-j\ \text{even, not zero}\\[6pt] \dfrac{6}{\pi^2(i+j+1)^2} & i-j\ \text{odd.}\end{cases}$$

One function gives $\lambda_1\approx\pi^2/4=2.467$. Twenty functions give $\lambda_1=2.430$ and $\lambda_2=23.59$. The second value is needed in Comment 9.

## Comment 4: "uniform growth" does not call for the uniform-flux Sherwood number

The flux in the finished design is the same at every $x$, which tempts one to insert the Sherwood number for a wall of constant flux. That number belongs to a flat channel in which the wall concentration $c_w$ falls along $x$ as fast as $C$ does. There, with $J=jh/D$, the profile $c-c_w$ obeys $(c-c_w)''=-Jf$. Its slope vanishes at the ceiling, so the slope is $J(1-F)$. Integration by parts then gives

$$C-c_w=J\int_0^1(1-F)^2d\eta=\frac{13}{35}\,J ,$$

that is, a Sherwood number of $35/13=2.69$.

In the tapered reactor $c_w$ stays zero, and the flux is constant because $C$ and $h$ shrink together. The profile keeps the shape $\phi_1$, and $\lambda_1$ applies. Using $35/13$ would make the calculated slope too steep by 10.8 %.

## Comment 5: "if" is also "only if", and a wrong slope leaves a signature

The indium balance is

$$Q\,\frac{dC}{dx}=-\mathrm{Sh}\,\frac{D\,C}{h}\quad\Longrightarrow\quad \frac{dC}{dx}=-\beta\,\frac{C}{h}.$$

The number $\beta$ has no dimension, since $Q$ and $D$ share the unit of area per time. Uniform flux means that $C/h$ is constant. Then $C'/C=h'/h$, and the balance gives $h'=-\beta$. For the first mode the linear taper is therefore necessary as well as sufficient.

Now let the ceiling have any slope $s>0$, so that $h=h_0-sx$. The balance integrates to $C\propto h^{\beta/s}$, and the thickness, proportional to $C/h$, is

$$d(x)=d_0\left(\frac{h(x)}{h_0}\right)^{p},\qquad p=\frac{\beta}{s}-1 .$$

If $p>0$, the layer thins downstream and the ceiling is too flat. If $p<0$, the layer thickens downstream and the ceiling is too steep. A single run under a wrong ceiling thus contains the slope of the right one:

$$\beta=s\,(1+p).$$

## Comment 6: data from a run under a wrong ceiling

The following values were made for the exercise and rounded as data are. The ceiling slope is $s=0.04\pm0.0005$ and the gap at $x=0$ is $h_0=2\pm0.02$ cm. The flow per width, referred to the hot gas, is $Q=60\pm1$ cm²/s. Upstream of $x=0$ lies a flat section of length 20 cm and gap $h_0$, whose floor also takes up indium. Each thickness has an independent relative standard error $\sigma_r=0.5$ %.

| $x$ (cm) | InP thickness $d$ (nm) |
|---|---|
| 1 | 1162 |
| 4 | 1089 |
| 8 | 1009 |
| 12 | 921 |
| 16 | 826 |

The unknowns are $d_0$ and $\beta$, and through $\beta$ the diffusivity $D$.

## Comment 7: the inversion

Write $w_i=1-sx_i/h_0$, $X_i=\ln w_i$ and $Y_i=\ln(d_i/\text{nm})$. The power law becomes the straight line $Y=\ln(d_0/\text{nm})+pX$. Equal relative errors in $d$ are, to first order, equal absolute errors in $Y$, so the points carry equal weight. With bars for means over the five points,

$$p=\frac{\sum_i(X_i-\bar X)(Y_i-\bar Y)}{S},\qquad S=\sum_i(X_i-\bar X)^2,\qquad \ln\frac{d_0}{\text{nm}}=\bar Y-p\bar X .$$

The data give $p=0.922$ and $d_0=1182$ nm. The exponent is positive, so this ceiling is too flat. It follows that

$$\beta=s(1+p)=0.0769,\qquad D=\frac{\beta Q}{\lambda_1}=1.90\ \text{cm}^2/\text{s}.$$

The squared residuals, divided by $\sigma_r^2$, add up to 2.2. Five points and two fitted parameters leave 3 degrees of freedom, and the sum lies below that number. The scatter gives no ground for rejecting the power law.

The factors set aside in Comment 2 can now be evaluated. The largest is $\beta^2=0.0059$, since $\beta$ exceeds $s$.

## Comment 8: how errors in the data carry through

**Thickness.** The fitted exponent is linear in the $Y_i$, with coefficients $(X_i-\bar X)/S$. Independent errors $\sigma_r$ therefore give

$$\sigma_p=\frac{\sigma_r}{\sqrt S},\qquad \sigma_\beta^{(d)}=\frac{s\,\sigma_r}{\sqrt S},\qquad \frac{\sigma_{d_0}}{d_0}=\sigma_r\sqrt{\frac15+\frac{\bar X^2}{S}} .$$

**Slope and gap.** It is tempting to read $\partial\beta/\partial s=1+p$ from $\beta=s(1+p)$. But $p$ was fitted against $X_i$, which contains $s/h_0$, so a change of $s$ also changes $p$. Differentiating the formula for $p$, with $s\,\partial X_i/\partial s=1-1/w_i$, gives

$$E\equiv-s\,\frac{\partial p}{\partial s}=\frac1S\sum_i\frac{(Y_i-\bar Y)-2p(X_i-\bar X)}{w_i}.$$

The constant 1 in $1-1/w_i$ has dropped out because the centred terms sum to zero. Since $p$ depends on $s$ and $h_0$ through their ratio alone,

$$\frac{\partial\beta}{\partial s}=1+p-E,\qquad \frac{\partial\beta}{\partial h_0}=\frac{sE}{h_0}.$$

Here $E=1.13$, so the true sensitivity to $s$ is 0.788, against 1.92 from the tempting shortcut. A slope read too high is partly compensated by a lower fitted exponent.

**Sum.** With independent errors in thickness, slope and gap,

$$\sigma_\beta^2=\frac{s^2\sigma_r^2}{S}+(1+p-E)^2\sigma_s^2+\left(\frac{sE}{h_0}\right)^2\sigma_{h_0}^2 .$$

| Source | Contribution to $\sigma_\beta$ |
|---|---|
| thickness | 6.8 × 10⁻⁴ |
| ceiling slope | 3.9 × 10⁻⁴ |
| gap at $x=0$ | 4.5 × 10⁻⁴ |
| all three | 9.1 × 10⁻⁴ |

Thickness is the largest of the three. The flow enters when $\beta$ is converted to a diffusivity:

$$\left(\frac{\sigma_D}{D}\right)^2=\left(\frac{\sigma_\beta}{\beta}\right)^2+\left(\frac{\sigma_Q}{Q}\right)^2 .$$

The results are $\beta=0.0769\pm0.0009$, $D=1.90\pm0.04$ cm²/s and $d_0=1182\pm5$ nm.

## Comment 9: "locally developed" has a price

The inversion used the first mode alone. Suppose that the gas enters the flat upstream section with uniform concentration $c_{in}$ and a parabolic velocity profile. The modes are orthogonal with weight $f$, so mode $n$ contributes to the wall flux in proportion to

$$W_ne^{-\lambda_n\xi},\qquad W_n=\lambda_n\frac{\left(\int_0^1f\phi_n\,d\eta\right)^2}{\int_0^1f\phi_n^2\,d\eta}.$$

At the end of the upstream section, of length $L_p$, $\xi=DL_p/(Qh_0)=\beta L_p/(\lambda_1h_0)$. The second mode, the slowest to decay after the first, then has the relative flux

$$\frac{W_2}{W_1}\exp\!\left[-\left(\frac{\lambda_2}{\lambda_1}-1\right)\frac{\beta L_p}{h_0}\right]=0.081\ \% .$$

This is less than half the thickness error $\sigma_r$, and it falls further downstream. The inferred $\beta$ is in this respect consistent with the premise used to infer it.

The price is indium. The first mode arrives at $x=0$ with

$$\frac{C(0)}{c_{in}}=\frac{W_1}{\lambda_1}\,e^{-\beta L_p/h_0}=0.415.$$

The rest of the supply has been deposited upstream. A narrower upstream gap shortens the section but does not lower this price: development and depletion both depend on $\xi$.

## Comment 10: "tan θ", and what need not be known

For the same gas and flow, the ceiling that makes growth uniform has slope $\beta$, hence

$$\theta=\arctan\beta=4.40^\circ .$$

Neither $D$ nor $\mathrm{Sh}$ nor $Q$ was needed for this angle. They matter when the flow is changed, because $\beta\propto D/Q$. At fixed temperature and fixed molar flow per width, an ideal gas has $Q\propto1/P$, with $P$ the pressure. If $D\propto1/P$ as well, the right slope does not depend on pressure.

The uncertainty of $\beta$ becomes a residual non-uniformity. Let the new ceiling have slope $s$ and length $L$. The logarithm of the ratio of end thickness to initial thickness is

$$\ln\frac{d(L)}{d(0)}=\left(\frac{\beta}{s}-1\right)\ln\!\left(1-\frac{sL}{h_0}\right).$$

The first factor vanishes at $s=\beta$. To first order, errors of $s$ and $h_0$ inside the logarithm therefore have no effect, and a ceiling built exactly to the inferred slope leaves the standard error

$$\sigma_{\ln}=\frac{\sigma_\beta}{\beta}\left|\ln\!\left(1-\frac{\beta L}{h_0}\right)\right| .$$

For $L=16$ cm this is 1.1 % between the two ends.

Over that length the gap narrows by the fraction $\beta L/h_0=0.615$. Since $C\propto h$ under the right ceiling, the same fraction of the indium entering the taper is deposited. The taper would close at $x=h_0/\beta=26.0$ cm, the point at which the linear law brings the indium supply to zero.